# Matching Cutoff and Drift Removal in Supercell Defect Identification

## Definitions and conventions

A defect calculation ends with a list of relaxed atoms in a periodic cell. Identifying the defects means comparing this list with the perfect host. Two settings govern the comparison: a distance cutoff $c$, beyond which an atom no longer belongs to a site, and the removal of a rigid drift $\mathbf u$, a common shift of all atoms that has no physical meaning in a periodic cell.

The host has $N$ sites $\mathbf R_i$, each with a species. The relaxed cell has $M$ atoms $\mathbf r_j$, each with a species. Both use the same cell vectors $\mathbf a_1,\mathbf a_2,\mathbf a_3$. If the cell has changed shape or size, the host sites are first carried into the new cell at fixed fractional coordinates. The residual $\mathbf w_{ij}$ is the shortest periodic image of

$$\mathbf r_j-\mathbf R_i-\mathbf u ,\qquad d_{ij}=|\mathbf w_{ij}| .$$

A matching $m$ is a set of $p$ pairs (site, atom) in which no site and no atom occurs twice. Sites and atoms may stay unmatched. The reading is:

- an unmatched site is a vacancy, such as $V_{\rm Ga}$;
- an unmatched atom is an interstitial, such as As$_i$;
- a matched pair of unlike species is a substitution, such as Si$_{\rm Ga}$, called an antisite if the species belongs to the host, such as As$_{\rm Ga}$.

The matching and the drift are chosen to minimize

$$F(m,\mathbf u)=\sum_{(i,j)\in m}\left(d_{ij}^2-c^2\right). \tag{1}$$

Species do not enter $F$; they are compared afterwards. Lengths are in nm.

## What the cutoff costs

Equation (1) is a price list. Charge $d_{ij}^2$ for each pair and $c^2/2$ for each unmatched site or atom. With $p$ pairs there are $N-p$ unmatched sites and $M-p$ unmatched atoms, so the total charge is

$$\sum_m d_{ij}^2+\frac{c^2}{2}(N+M-2p)=\sum_m\left(d_{ij}^2-c^2\right)+\frac{c^2}{2}(N+M).$$

The last term is constant, so minimizing the charge minimizes $F$. A vacancy and an interstitial together cost $c^2$; an atom displaced by $d$ costs $d^2$. The cutoff is the displacement at which the two descriptions cost the same.

Standard assignment routines return a full matching with $\min(N,M)$ pairs. They solve the partial problem if given the clipped cost

$$g_{ij}=\min\left(d_{ij}^2-c^2,\,0\right).$$

The two minima agree for the following reason. An optimal partial matching contains no pair with $d_{ij}>c$, since dropping it would lower $F$. It can be extended to a full matching, and the added pairs cost at most zero, so the clipped minimum is not above the partial one. Conversely, deleting the zero-cost pairs of a full matching leaves a partial matching of the same value, so the clipped minimum is not below it either. The zero-cost pairs must be deleted before defects are read off.

At the minimum, no unmatched atom lies within $c$ of an unmatched site, because pairing them would lower $F$.

## Minimum images and the size of the cell

The usual shortcut for the shortest image is to write a vector in fractional coordinates $f_k$ and subtract the nearest integer from each. In a skewed cell this can return a vector that is not the shortest. The cutoff decides whether this matters.

Let $h_k$ be the perpendicular width of the cell, the distance between the two faces spanned by the other two cell vectors, and $\hat{\mathbf n}_k$ their unit normal. For $\mathbf v=\sum_k f_k\mathbf a_k$ the other two vectors drop out of the projection:

$$|\mathbf v\cdot\hat{\mathbf n}_k|=|f_k|\,h_k\le|\mathbf v|\quad\Rightarrow\quad |f_k|\le |\mathbf v|/h_k .$$

If the shortest image has length below $h_{\min}/2$, all its $|f_k|$ are below $1/2$, and rounding returns it. Rounding never returns anything shorter than the shortest image, so a distant pair is not mistaken for a close one. The shortcut is therefore safe for the matching if

$$c<h_{\min}/2. \tag{2}$$

For a cell made of $3\times3\times3$ primitive fcc cells with cubic lattice constant 0.565 nm, $h_{\min}/2=0.489$ nm. Among 10 000 random vectors in this cell, rounding missed the shortest image for 25 %, but the shortest vector affected had length 0.493 nm, above the limit.

## Removing the drift

Hold the pairs and their periodic images fixed, and change the drift from $\mathbf u$ to $\mathbf u+\mathbf s$. Each residual becomes $\mathbf w_{ij}-\mathbf s$. Setting the derivative of $\sum|\mathbf w_{ij}-\mathbf s|^2$ with respect to $\mathbf s$ to zero gives

$$-2\sum_m(\mathbf w_{ij}-\mathbf s)=0\quad\Rightarrow\quad \mathbf s=\bar{\mathbf w}=\frac1p\sum_m\mathbf w_{ij}. \tag{3}$$

Expanding the square at this $\mathbf s$ shows the gain:

$$\sum_m|\mathbf w_{ij}-\bar{\mathbf w}|^2=\sum_m|\mathbf w_{ij}|^2-p\,|\bar{\mathbf w}|^2 .$$

The procedure alternates two steps: find the best matching at the current drift, then apply (3). Neither raises $F$, and $F$ falls strictly whenever the drift changes. Up to translations by whole cells there are finitely many choices of pairs and images, so the alternation stops. It may stop at a wrong matching, which is why the starting drift matters.

Two limits on the meaning of $\mathbf u$ follow.

First, let the matched atoms be displaced by $\mathbf e_j$ relative to the true drift $\mathbf u^*$. The fit returns $\mathbf u^*+\bar{\mathbf e}$: it removes the mean relaxation together with the drift. Displacements are then measured from a conventional zero. One atom displaced by $q$ moves this zero by $q/p$.

Second, shifting all atoms by a translation $\mathbf T$ of the perfect host gives the same defects on relabelled sites. The drift is known only modulo such translations, and the shortest representative is taken. It is the true one if $|\mathbf u^*+\bar{\mathbf e}|<T_{\min}/2$, where $T_{\min}$ is the shortest host translation, because then $|\mathbf u-\mathbf T|\ge|\mathbf T|-|\mathbf u|>|\mathbf u|$ for every nonzero $\mathbf T$. For larger drifts the defect types and their relative positions survive, but the site numbers may not.

## Which cutoffs are safe

Call an atom regular if it belongs to a site, whatever its species. Assume that

- every regular atom lies within $\delta$ of its site after the true drift is removed;
- different sites are at least $D$ apart;
- every interstitial is at least $c+\delta$ from all sites;
- condition (2) holds.

Start from a regular atom $k$ by setting $\mathbf u_0=\mathbf r_k-\mathbf R_b$, where $\mathbf R_b$ is a site on the same sublattice as the site of $k$. Modulo a host translation, $\mathbf u_0=\mathbf u^*+\mathbf e_k$. The distances at this start are

$$\text{own site: }|\mathbf e_j-\mathbf e_k|\le2\delta,\qquad
\text{other site: }|\mathbf R_i-\mathbf R_{i'}+\mathbf e_j-\mathbf e_k|\ge D-2\delta ,$$

and an interstitial is at least $(c+\delta)-\delta=c$ from every site. If

$$2\delta<c<D-2\delta, \tag{4}$$

only the correct pairs lower $F$, so the first assignment is correct. The update then gives $\mathbf u^*+\bar{\mathbf e}$. Since $|\bar{\mathbf e}|\le\delta$, the same three bounds hold with $\bar{\mathbf e}$ in place of $\mathbf e_k$, and the correct matching stays fixed.

The window (4) is centred on $c=D/2$ for every $\delta$ and closes at $\delta=D/4$. If nothing is known about the relaxation, and interstitials keep the required distance, $D/2$ tolerates the largest displacements.

Which atoms are regular is not known beforehand. One therefore tries several atoms, more than the number of interstitials expected, each with one site per sublattice, and keeps the lowest $F$. A bound shows when this choice is right. With $n$ regular atoms the correct solution has $F\le-n(c^2-\delta^2)$, since the mean minimizes the sum of squares. A rival with $p$ pairs has $F\ge-pc^2$. The rival loses if

$$p<n\left(1-\delta^2/c^2\right). \tag{5}$$

Under (4) the bracket exceeds $3/4$, so a rival with at most $3n/4$ pairs loses.

One more rule is needed whenever the sites, taken without species, have a translation that the host with species lacks, as in rocksalt, the CsCl structure and cation-ordered zincblende alloys. In rocksalt a shift by half the cubic edge puts every cation on an anion site and the reverse, so all atoms match and $F$ is unchanged. Among solutions of equal $F$ one must take the one with the fewest substitutions. In binary zincblende the shift that carries one sublattice onto the other puts the second into empty holes, so this tie does not arise.

## Example: four defects in GaAs

The host is a cubic GaAs cell of 216 sites with lattice constant $a=0.565$ nm and edge $3a=1.695$ nm. The site spacing is $D=\sqrt3a/4=0.2447$ nm, and the cutoff is $c=0.150$ nm. In units of $a$, with a gallium site at the origin, the cell contains $V_{\rm Ga}$ at $(0,0,0)$, As$_{\rm Ga}$ at $(1.5,1.5,0)$, Si$_{\rm Ga}$ at $(1.5,0,1.5)$ and As$_i$ in the tetrahedral hole $(0.75,2.25,2.25)$.

The relaxation is a model, not an electronic-structure result. Each defect displaces atoms at distance $r$ radially by $A(D/r)^2$, with $A=0.025$ nm inward for the vacancy, 0.010 nm outward for the antisite, 0.010 nm inward for silicon and 0.020 nm outward for the interstitial. Random displacements of at most 0.003 nm are added. The interstitial atom itself stays at the centre of its hole. All atoms are then shifted by $(0.11,0.08,-0.05)$ nm, wrapped into the cell and shuffled.

The largest displacement of a regular atom is $\delta=0.0296$ nm. Condition (4) allows cutoffs from 0.059 to 0.185 nm, and the interstitial condition holds because $0.150+0.030=0.180$ nm is below 0.245 nm. The drift has length 0.145 nm; even with $\delta$ added it stays below $T_{\min}/2=a/(2\sqrt2)=0.200$ nm, so site numbers are unique.

Eight atoms and two sublattices give 16 starts. The best solution contains As$_{\rm Ga}$, As$_i$, Si$_{\rm Ga}$ and $V_{\rm Ga}$, with every atom on its planted site. The recovered drift is $(0.1099,0.0797,-0.0502)$ nm. It differs from the planted one by 0.0003 nm, the length of the mean relaxation.

The cell has 216 atoms, as many as the host, because the vacancy and the interstitial cancel in the count. The composition relative to the host is

$$\Delta n_{\rm Ga}=-3,\qquad \Delta n_{\rm As}=+2,\qquad \Delta n_{\rm Si}=+1 .$$

Gallium is missing at the vacancy, the antisite and the silicon site; arsenic is added at the antisite and the interstitial. These numbers multiply the chemical potentials in a formation energy. They follow from the composition alone, so a disputed label does not change this term.

The objective is $F=-4.8255$ nm$^2$. With 215 pairs at zero distance it would be $-215\times0.0225=-4.8375$ nm$^2$. The difference, 0.0120 nm$^2$, is the sum of squared residuals, which gives an rms displacement of $\sqrt{0.0120/215}=0.0075$ nm.

The largest matched distance is 0.030 nm, and the shortest distance between an atom and a site not paired with it is 0.215 nm. At this drift, any cutoff between these values gives the same unique matching: every correct pair lowers $F$ and no other pair does. This gap can be read from any finished run without knowing the truth, so it serves as a check on the cutoff. It does not check the drift: the wrong solution with 108 vacancies described in the next section has a similarly wide gap. There the error is plain from the number of vacancies and from $F$, which reaches only half of its lowest conceivable value $-216c^2$. In less obvious cases, compare $F$ between several starts.

## What happens without drift removal

With $\mathbf u=0$ the same atoms give 106 vacancies. An estimate for undistorted atoms shows why. Each atom is 0.145 nm from its own site, just inside the cutoff, and lowers $F$ by $0.0225-0.0210=0.0015$ nm$^2$. An arsenic atom also has a gallium site in the direction $(1,1,-1)$, at $(0.141,0.141,-0.141)$ nm from its own site. The drift carries it to within

$$\sqrt{0.031^2+0.061^2+0.091^2}=0.114\ \text{nm}$$

of that site, which lowers $F$ by $0.0225-0.0130=0.0095$ nm$^2$. This exceeds the 0.0030 nm$^2$ gained by leaving one arsenic and one gallium atom at home. The optimum therefore puts arsenic on gallium sites and leaves gallium without sites.

Alternating from this start does not repair the error. It stops with 108 vacancies at $F=-2.42$ nm$^2$, close to the floor $-108\times0.0225=-2.43$ nm$^2$ for 108 pairs. By (5), with $215(1-0.039)\approx207$, such a solution has a higher $F$ than the correct one, but this comes to light only if a better start is tried. From a $5\times5\times5$ grid of starting drifts over the primitive cell, 40 of 125 starts reached the correct solution and none went lower.

## When the label depends on the cutoff

**A hopping atom.** Let an arsenic atom next to a gallium vacancy move a fraction $x$ of the way into it. At zero drift it is $xD$ from its old site and $(1-x)D$ from the new one. For $c<D/2$ it belongs to neither site when

$$\frac cD<x<1-\frac cD .$$

Below this range the defect reads $V_{\rm Ga}$, above it $V_{\rm As}+{\rm As}_{\rm Ga}$, and inside it $V_{\rm Ga}+V_{\rm As}+{\rm As}_i$. In a 64-site cell with the other atoms held at their sites and $c=0.10$ nm, the formula gives changes at $x=0.409$ and $0.591$. Bisection with the alternating procedure, started from undisplaced atoms, finds the same values. The exact minimum of (1) lets the drift absorb part of the hop: with 63 pairs the cost of the moved atom falls from $(xD)^2$ to $\tfrac{62}{63}(xD)^2$, which shifts the changes slightly, to $x=0.412$ and $0.588$. For $c>D/2$ both sites are within reach near the midpoint, the shorter distance wins, and the middle label disappears: with $c=0.15$ nm the reading is $V_{\rm Ga}$ at $x=0.45$ and $V_{\rm As}+{\rm As}_{\rm Ga}$ at $x=0.55$. A small cutoff thus displays a split configuration, and a large one assigns it to an end state. Neither label is more correct; the cutoff belongs in the report.

**Competing atoms.** For $c<D/2$ the spheres of radius $c$ around the sites do not overlap. Each atom can reach at most one site, each site takes its nearest atom, and no global assignment is needed. For $c>D/2$ it can be. Let the arsenic atom move $0.42D$ toward the vacancy, and let another gallium neighbour move $0.54D$ toward the arsenic site. Both atoms are now nearest to the arsenic site, so a nearest-site rule finds two empty sites and one doubly occupied. The assignment compares

$$0.42^2+0.54^2=0.468\quad\text{with}\quad0.58^2+0.46^2=0.548$$

in units of $D^2$, keeps both atoms at home and reports one $V_{\rm Ga}$. The two atoms are only 0.18 nm apart, so this is a stress case for the rule, not a plausible relaxed structure.

**A split interstitial.** Two arsenic atoms sit on opposite sides of one arsenic site, at 0.112 and 0.118 nm. With $c=0.15$ nm the nearer atom takes the site and the other is reported as As$_i$, at 0.120 nm from the occupied site after the drift fit. An unmatched atom within $c$ of an occupied site suggests a split interstitial, and the pair should then be described as one defect. The positions must still be inspected: an atom at a bond centre gives the same sign, but lies within $c$ of two occupied sites, since $D/2<c$ here. A cutoff clearly below both distances, such as 0.10 nm, would report a vacancy and two interstitials instead. If the two atoms differ in species, the label also depends on which is nearer.

## Temperature, lattice mismatch and real cells

Snapshots from molecular dynamics add thermal displacements. In the Debye model, with mode density $3\omega^2/\omega_D^3$ and $\hbar\omega_D=k_B\Theta$, the mean square displacement of an atom of mass $\mathcal M$ is

$$\langle u^2\rangle=\frac{3\hbar}{2\mathcal M}\int_0^{\omega_D}\frac{3\omega}{\omega_D^3}\left[1+\frac{2}{e^{\hbar\omega/k_BT}-1}\right]d\omega
=\frac{9\hbar^2}{\mathcal Mk_B\Theta}\left[\frac14+\frac{T^2}{\Theta^2}\int_0^{\Theta/T}\frac{x\,dx}{e^x-1}\right],$$

where $x=\hbar\omega/k_BT$. With the mean mass of Ga and As and a rough $\Theta=350$ K, quadrature gives rms values of 0.012 nm at 300 K and 0.021 nm at 900 K. This $\Theta$ is typical of heat-capacity data and understates the amplitudes in real GaAs, whose transverse acoustic branches are soft and flat. Rough estimates with such branches, levelling off at 2.3 THz, give about 0.015 to 0.018 nm at 300 K and 0.025 to 0.031 nm at 900 K, from a flat to a sine-shaped dispersion, with the longitudinal acoustic branch reaching about 7 THz and the optical branches near 8 THz.

For $c=0.15$ nm, (4) covers displacements up to $\min[c/2,(D-c)/2]=0.047$ nm. For independent Gaussian vibrations alone, the expected number of the 216 atoms beyond this limit is $4\times10^{-7}$ at 300 K and 0.4 at 900 K. These tail values depend strongly on the rough $\Theta$: with 300 K in place of 350 K they become $9\times10^{-5}$ and 2.4. Static relaxation uses up part of the margin: with that of the example included, about 1.5 % of the 300 K snapshots contain an atom beyond the limit, even for $\Theta=350$ K. With a larger amplitude of 0.027 nm, about six atoms lie beyond it at 900 K from vibrations alone. In real GaAs the guarantee is thus lost in nearly every such hot snapshot. It is sufficient, not necessary: five random 900 K snapshots of the example, with the Debye amplitude of 0.021 nm and static relaxation included, were all identified correctly. Quenching the positions first, or averaging them over many vibration periods, removes most of the thermal displacement if no atom hops meanwhile. Averages must use unwrapped coordinates, since an atom that crosses a cell face would otherwise be averaged to a point inside the cell.

A host with the wrong lattice constant produces false displacements that grow with the cell. If sites and atoms are compared in Cartesian coordinates with a relative mismatch $\varepsilon$, the residual is $\varepsilon(\mathbf R_i-\bar{\mathbf R})$, at most about $\varepsilon$ times half the body diagonal. For $\varepsilon=1$ % this estimate is 0.0147 nm here, and the fitted value is 0.0135 nm. Using fractional coordinates removes the effect.

The lattice constant and the heat-capacity Debye temperature are near those of real GaAs. The defect density is not: four defects in 4.87 nm$^3$ correspond to $8\times10^{20}$ cm$^{-3}$, far above ordinary device doping, and serve only to test all labels at once. One assumption that can fail in real cells is that every interstitial stays clear of all sites. A split arsenic interstitial breaks it, moving the closest approach from 0.245 nm to about 0.12 nm, inside the cutoff.

An amorphous oxide has no ideal lattice. A relaxed defect-free cell can serve as the host, with $D$ its shortest interatomic distance. There are then no host translations smaller than the cell, so each trial atom must be started against every site, unless the drift is known to be small enough for a single start at zero. If the network rearranges beyond (4), the guarantee is lost, and the labels vacancy and interstitial may depend on the cutoff and on the starting drift.

## Choosing the settings

1. Map the host into the relaxed cell by fractional coordinates, and switch drift removal on with several starts.
2. Begin with $c=D/2$, and check that it is below $h_{\min}/2$.
3. Compare the largest matched distance with the shortest unmatched one. If $c$ lies in a wide gap between them, the labels at that drift do not depend on its precise value. The gap does not show that the drift is right; that is the task of the several starts in step 1.
4. If there is no gap, vary $c$ and inspect the atoms whose labels change. Raise $c$ above $D/2$ to assign strongly displaced atoms to sites; lower it to reveal split configurations.
